**Threading dislocations: glide, reaction and escape**

Glide of a threading dislocation lengthens its misfit segment and relaxes strain, but the thread count falls only through annihilation, fusion or escape at an edge. Here `rho` is the thread density, `delta` the relaxed strain, `Lambda` the misfit length per area, `b_edge` the in-plane part of the Burgers vector normal to the misfit line, `r` the capture radius and `x = r * Lambda`. The program asserts the thread count on a slip map, the plastic strain obtained from swept areas, and the glide directions and reaction partners of all 16 mobile classes. It also asserts that simulations of reacting threads agree with the mean-field rate equations, and that a stepwise mesa simulation agrees with the escape formulas. For a model film in the regime of Si0.8Ge0.2 on Si, relaxing 0.5 % strain with a 10 nm capture radius leaves about 68 % of the threads if they stand upright. Threads that lean in their glide planes can meet more partners, so fewer survive. On a 100 µm mesa, escape of all the original threads relieves only 0.0048 % strain, so further plastic relaxation needs more dislocations. Elastic relief at the free side walls is left out here, although it is larger: roughly 0.04 % strain on average across a stripe of this width. The output also sizes line tension, thermal strain, the change of capture radius with strain, and blocked glide, which is the largest of these effects.

## Check in Python

```python
"""
RESULT UNDER TEST
Glide of a threading dislocation lengthens its misfit segment and relaxes
strain, but leaves the number of threads unchanged. Threads vanish only by
annihilation (-2), fusion (-1) or escape at an edge (-1).

Symbols
  b_edge : in-plane edge part of the Burgers vector, normal to misfit line
  delta  : relaxed strain;  Lambda : misfit line length per film area
  rho    : threads per area;  s : glide distance;  r : capture radius
  x      : r * Lambda, the dimensionless measure of glide
  g_ann, g_fus : mean relative path to annihilation / fusion partners,
                 weighted by the share of each of the 16 mobile classes
Wafer model: upright threads, random starts, equal speeds, no edges,
sources or blocking. All reaction partners that come within r react, even
if they lie on separate parallel glide planes.
Mesa model: elastic relief at the free side walls is left out.
Film normal is [001]; the biaxial misfit stress has unit size in tests.
"""
from itertools import product
import numpy as np
from scipy.spatial import cKDTree

rng = np.random.default_rng(12345)

# ---------- rough example parameters (SiGe on Si regime) ----------
lattice = 0.543          # nm
misfit = 0.008
delta = 0.005
thickness = 500.0        # nm
rho_cm2 = 1.0e6          # cm^-2
radius_nm = 10.0
mesa = 1.0e5             # nm
poisson = 0.28
expansion_gap = 0.6e-6   # 1/K, film minus substrate
cooling = 600.0          # K
NM2_PER_CM2 = 1.0e14
rho = rho_cm2 / NM2_PER_CM2
burgers_length = lattice / np.sqrt(2)

# ---------- threads as boundaries of slipped crystal ----------
plane_length = 2000
centres = np.array([300, 800, 1500])
sites = np.arange(plane_length) + 0.5
slip_counts = []
for grow in (100, 200, 260, 320, 400, 600):
    slipped = (np.abs(sites[:, None] - centres) < grow).any(axis=1)
    threads = int(np.count_nonzero(slipped[1:] != slipped[:-1]))
    meetings = int(np.sum(np.diff(centres) < 2 * grow))
    escapes = int(centres[0] < grow)
    escapes += int(plane_length - centres[-1] < grow)
    assert threads == 2 * len(centres) - 2 * meetings - escapes
    if meetings == 0 and escapes == 0:
        assert slipped.sum() == 2 * len(centres) * grow
    slip_counts.append((grow, threads, int(slipped.sum())))

# ---------- mobile classes, forces and plastic strain ----------
stress = np.diag([1.0, 1.0, 0.0])
up = np.array([0.0, 0.0, 1.0])
axis_u = np.array([1.0, 1.0, 0.0]) / np.sqrt(2)
axis_w = np.array([1.0, -1.0, 0.0]) / np.sqrt(2)
normals = [np.array(n, float) for n in
           ((1, 1, 1), (-1, 1, 1), (1, -1, 1), (1, 1, -1))]
vectors = [v for v in product((-1, 0, 1), repeat=3)
           if sum(abs(c) for c in v) == 2]
class_b, class_v, strains, edge_parts = [], [], [], []
velocities = {}
test_glide, test_area = 7.0, 1000.0
for v in vectors:
    b = np.array(v, float)
    for n in normals:
        if abs(b @ n) > 1e-12:
            continue
        direction = np.cross(n, up)
        direction /= np.linalg.norm(direction)
        line = np.cross(n, direction)
        line /= np.linalg.norm(line)
        line *= np.sign(line[2])
        force = np.cross(stress @ b, line) @ direction
        if v[2] == 0:
            assert abs(force) < 1e-12   # in-plane b: no glide force
            continue
        assert abs(force) > 0.1
        direction = direction * np.sign(force)
        velocity = np.array([direction @ axis_u, direction @ axis_w])
        velocity = np.round(velocity, 12)
        class_b.append(v)
        class_v.append(velocity)
        velocities.setdefault(v, []).append(velocity)
        # strain from the swept area, not from the misfit line length
        swept = np.cross(thickness * line / line[2],
                         test_glide * direction)
        b_nm = b * lattice / 2
        strain = (np.outer(b_nm, swept) + np.outer(swept, b_nm))
        strain /= 2 * test_area * thickness
        across = np.cross(up, direction)
        edge = abs(b_nm @ across)
        relief = across @ strain @ across
        assert abs(relief - edge * test_glide / test_area) < 1e-12
        assert abs(direction @ strain @ direction) < 1e-12
        strains.append(strain)
        edge_parts.append(edge)
class_b = np.array(class_b, dtype=int)
class_v = np.array(class_v)
assert len(class_b) == 16
b_edge = float(np.mean(edge_parts))
assert np.ptp(edge_parts) < 1e-12
assert abs(b_edge - burgers_length / 2) < 1e-12
mean_strain = np.mean(strains, axis=0)
expected = b_edge * test_glide / (2 * test_area)
assert np.allclose(mean_strain, expected * np.diag([1, 1, -2]), atol=1e-12)

# ---------- reaction partners ----------
dots = class_b @ class_b.T
relative = np.linalg.norm(class_v[:, None] - class_v[None, :], axis=2)
ann_all = np.where(dots == -2, relative, 0).sum(axis=1) / 16
fus_all = np.where(dots == -1, relative, 0).sum(axis=1) / 16
g_ann = (2 + np.sqrt(2)) / 16
g_fus = (2 + 2 * np.sqrt(2)) / 16
assert np.allclose(ann_all, g_ann) and np.allclose(fus_all, g_fus)
for i in range(16):
    for j in range(16):
        total = class_b[i] + class_b[j]
        if dots[i, j] == -1:
            assert total @ total == 2 and total[2] == 0
        if dots[i, j] == -2:
            assert not total.any()
# an immobile thread reacts with half of the mobile vectors
for v in vectors:
    if v[2] == 0:
        partner = class_b @ np.array(v) == -1
        assert partner.mean() == 0.5
        assert np.all((class_b[partner] + np.array(v))[:, 2] != 0)

# ---------- count meetings of straight, non-reacting paths ----------
count, capture, path = 2000, 0.002, 0.2   # unit square, periodic
found = 0
trials = 4
for _ in range(trials):
    kind = rng.integers(16, size=count)
    start = rng.random((count, 2))
    first, second = np.nonzero(np.triu(dots[np.ix_(kind, kind)] < 0, 1))
    gap = start[second] - start[first]
    gap -= np.round(gap)
    motion = class_v[kind[second]] - class_v[kind[first]]
    speed2 = (motion ** 2).sum(axis=1)
    nearest = -(gap * motion).sum(axis=1) / np.maximum(speed2, 1e-12)
    nearest = np.clip(nearest, 0, path)
    closest = gap + nearest[:, None] * motion
    found += int(np.sum((closest ** 2).sum(axis=1) < capture ** 2))
predicted = trials * count * capture * path * count * (g_ann + g_fus)
# tolerance: counting noise near 2 percent plus starting overlaps
assert abs(found / predicted - 1) < 0.08

# ---------- reacting threads against the rate equations ----------
k_loss = 2 * (g_ann + g_fus)


def fractions(x):
    mobile = np.exp(-k_loss * x)
    immobile = g_fus * (mobile - np.exp(-x)) / (1 - k_loss)
    return mobile, immobile


def simulate(number, reach, targets):
    """Return total fraction, mobile fraction and scaled glide path."""
    kind = rng.integers(16, size=number)
    b, vel = class_b[kind].copy(), class_v[kind].copy()
    pos = rng.random((number, 2))
    step, laid, glide = reach / 4, 0.0, 0.0
    record = []
    while len(record) < len(targets):
        tree = cKDTree(pos, boxsize=1.0)
        pairs = tree.query_pairs(reach, output_type="ndarray")
        keep = np.ones(len(pos), dtype=bool)
        for i, j in pairs:
            if keep[i] and keep[j] and b[i] @ b[j] < 0:
                total = b[i] + b[j]
                keep[j] = False
                if not total.any():
                    keep[i] = False
                    continue
                b[i] = total
                if total[2] == 0:
                    vel[i] = 0.0
                else:
                    choices = velocities[tuple(int(c) for c in total)]
                    vel[i] = choices[int(rng.integers(len(choices)))]
        pos, b, vel = pos[keep], b[keep], vel[keep]
        moving = int(np.count_nonzero(b[:, 2]))
        assert moving > 0
        laid += step * moving
        glide += step
        pos = (pos + step * vel) % 1.0
        pos[pos >= 1.0] = 0.0
        if reach * laid >= targets[len(record)]:
            record.append((len(pos) / number, moving / number,
                           glide * reach * number))
    return np.array(record)


line_density = 2 * delta / b_edge          # nm per nm^2
x_values = np.array([1.0, 2.0]) * radius_nm * line_density
dilute = simulate(3000, 0.0012, x_values)
denser = np.mean([simulate(750, 0.0048, x_values) for _ in range(4)],
                 axis=0)
for result in (dilute, denser):
    for row, x in zip(result, x_values):
        mobile, immobile = fractions(x)
        # tolerance: sampling noise, finite steps and path correlations
        assert abs(row[0] - mobile - immobile) < 0.06
        assert abs(row[1] - mobile) < 0.06
        scaled_path = (np.exp(k_loss * x) - 1) / k_loss
        assert abs(row[2] / scaled_path - 1) < 0.12

# ---------- escape from a mesa, unit side ----------
number = 100000
place = rng.random(number)
heading = rng.choice([-1.0, 1.0], size=number)
inside = np.ones(number, dtype=bool)
laid_mean, steps = 0.0, 400
for index in range(1, steps + 1):
    laid_mean += inside.mean() / steps
    place += heading / steps
    inside &= (place > 0) & (place < 1)
    if index in (steps // 4, steps // 2, steps):
        s = index / steps
        assert abs(inside.mean() - (1 - s)) < 0.01
        assert abs(laid_mean - (s - s * s / 2)) < 0.01

# ---------- worked example ----------
spacing = b_edge / delta
glide_free = line_density / rho
glide_react = (np.exp(k_loss * x_values[0]) - 1) / (
    k_loss * radius_nm * rho)
left = [sum(fractions(x)) for x in x_values]
mesa_threads = rho * mesa ** 2
mesa_relief = rho * b_edge * mesa / 4
loops = 2 * mesa * (delta - mesa_relief) / b_edge
trapped = 2 * loops / mesa ** 2 * NM2_PER_CM2
blocked_rho = line_density / 1.0e5 * NM2_PER_CM2

# ---------- sizes of neglected effects (isotropic estimates) ----------
# capture scale: full attraction of opposite edge threads = glide force;
# on separate parallel glide planes only the glide part of the attraction
# can hold a pair, and the largest offset is about a third of this scale
residual = misfit - delta
b_unit = np.array([1, 0, 1]) / np.sqrt(2)
n_unit = np.array([-1, 1, 1]) / np.sqrt(3)
schmid = abs(b_unit @ stress @ n_unit)
capture_scale = burgers_length / (4 * np.pi * (1 + poisson) * schmid)
capture_mean = capture_scale * np.log(misfit / residual) / delta
tension = burgers_length ** 2 * (1 - poisson / 4) / (4 * np.pi)
tension *= np.log(4 * thickness / burgers_length)
drive = 2 * (1 + poisson) * residual * b_edge * thickness
thermal = expansion_gap * cooling
assert tension < drive   # misfit force still exceeds line tension

print("SLIP MAP, three half-loops on one plane of 2000 sites")
for grow, threads, length in slip_counts:
    print(f"growth {grow} sites: threads {threads}, misfit {length} sites")
print("INPUTS (rough, Si0.8Ge0.2 on Si regime)")
print(f"lattice parameter: {lattice:.3f} nm")
print(f"misfit strain: {100 * misfit:.2f} %")
print(f"relaxed strain: {100 * delta:.2f} %")
print(f"film thickness: {thickness:.0f} nm")
print(f"starting thread density: {rho_cm2:.1e} cm^-2")
print(f"capture radius: {radius_nm:.0f} nm")
print(f"Poisson ratio: {poisson:.2f}")
print("GEOMETRY AND GLIDE")
print(f"Burgers vector length: {burgers_length:.3f} nm")
print(f"in-plane edge part b_edge: {b_edge:.3f} nm")
print(f"misfit line spacing: {spacing:.1f} nm")
print(f"misfit length per area: {line_density:.4f} nm^-1")
print(f"glide per thread, no losses: {glide_free / 1e6:.2f} mm")
print(f"glide per mobile thread, with losses: {glide_react / 1e6:.2f} mm")
print("REACTIONS ON A WIDE WAFER, UPRIGHT THREADS")
print(f"g_ann: {g_ann:.4f}, g_fus: {g_fus:.4f}, k: {k_loss:.4f}")
print(f"meetings counted / predicted: {found} / {predicted:.0f}")
for index, x in enumerate(x_values):
    mobile, immobile = fractions(x)
    print(f"r = {radius_nm * (index + 1):.0f} nm: x = {x:.3f}")
    print(f"  mobile {mobile:.3f}, immobile {immobile:.3f}, "
          f"total {left[index]:.3f}")
    print(f"  simulated total, dilute {dilute[index, 0]:.3f}, "
          f"denser {denser[index, 0]:.3f}")
    print(f"  final thread density: {left[index] * rho_cm2:.2e} cm^-2")
print("MESA")
print(f"mesa side: {mesa / 1000:.0f} um")
print(f"original threads on mesa: {mesa_threads:.0f}")
print(f"strain relieved when all escape: {100 * mesa_relief:.4f} %")
print(f"new half-loops needed, no elastic relief: {loops:.0f}")
print(f"density if their threads stayed: {trapped:.2e} cm^-2")
print("NEGLECTED EFFECTS")
print(f"rough capture scale at full misfit: {capture_scale / misfit:.1f} nm")
print(f"rough capture scale at end: {capture_scale / residual:.1f} nm")
print(f"rough capture scale, strain average: {capture_mean:.1f} nm")
print(f"line tension / misfit force at end: {tension / drive:.3f}")
print(f"thermal gap {expansion_gap:.1e} 1/K, cooling {cooling:.0f} K")
print(f"thermal strain: {100 * thermal:.3f} %")
print(f"density needed if glide stops at 100 um: {blocked_rho:.2e} cm^-2")
print("no test failed")
```

Running it gives:

```
SLIP MAP, three half-loops on one plane of 2000 sites
growth 100 sites: threads 6, misfit 600 sites
growth 200 sites: threads 6, misfit 1200 sites
growth 260 sites: threads 4, misfit 1540 sites
growth 320 sites: threads 3, misfit 1760 sites
growth 400 sites: threads 1, misfit 1900 sites
growth 600 sites: threads 0, misfit 2000 sites
INPUTS (rough, Si0.8Ge0.2 on Si regime)
lattice parameter: 0.543 nm
misfit strain: 0.80 %
relaxed strain: 0.50 %
film thickness: 500 nm
starting thread density: 1.0e+06 cm^-2
capture radius: 10 nm
Poisson ratio: 0.28
GEOMETRY AND GLIDE
Burgers vector length: 0.384 nm
in-plane edge part b_edge: 0.192 nm
misfit line spacing: 38.4 nm
misfit length per area: 0.0521 nm^-1
glide per thread, no losses: 5.21 mm
glide per mobile thread, with losses: 6.89 mm
REACTIONS ON A WIDE WAFER, UPRIGHT THREADS
g_ann: 0.2134, g_fus: 0.3018, k: 1.0303
meetings counted / predicted: 3353 / 3297
r = 10 nm: x = 0.521
  mobile 0.585, immobile 0.093, total 0.677
  simulated total, dilute 0.670, denser 0.677
  final thread density: 6.77e+05 cm^-2
r = 20 nm: x = 1.042
  mobile 0.342, immobile 0.109, total 0.451
  simulated total, dilute 0.448, denser 0.458
  final thread density: 4.51e+05 cm^-2
MESA
mesa side: 100 um
original threads on mesa: 100
strain relieved when all escape: 0.0048 %
new half-loops needed, no elastic relief: 5159
density if their threads stayed: 1.03e+08 cm^-2
NEGLECTED EFFECTS
rough capture scale at full misfit: 7.3 nm
rough capture scale at end: 19.5 nm
rough capture scale, strain average: 11.5 nm
line tension / misfit force at end: 0.127
thermal gap 6.0e-07 1/K, cooling 600 K
thermal strain: 0.036 %
density needed if glide stops at 100 um: 5.21e+07 cm^-2
no test failed
```
